**PAW projected local orbitals and Löwdin orthonormalisation in a one-dimensional model crystal**

For an orbital $\chi_m$ confined to one augmentation sphere, $P_{mn}=\langle\chi_m|\psi_n\rangle=\sum_i\langle\chi_m|\phi_i\rangle\langle p_i|\tilde\psi_n\rangle+\langle\chi_m|r_n\rangle$ with $r_n=\tilde\psi_n-\sum_i\tilde\phi_i\langle p_i|\tilde\psi_n\rangle$, where $\phi_i$, $\tilde\phi_i$ and $p_i$ are all-electron partial waves, pseudo partial waves and projectors, and $\psi_n=\mathcal T\tilde\psi_n$. Within an energy window, $\bar P=O^{-1/2}P$ with $O=PP^\dagger$ defines orthonormal local orbitals when $P$ has full row rank. The program builds a PAW data set for a cell with two correlated Pöschl–Teller wells and one ligand well (Hartree units) and asserts, against all-electron plane waves, the identity with remainder, the smaller error with three partial waves per parity than with one, the linear zeros at the reference energies (this one in the isolated well, against its integrated solution), exactness for an orbital in the span of the projectors, and failure for an uncut orbital. It also asserts real-space orthonormality across cells, the least-distance property by numerical minimisation, covariance under unitary rotations, the high-frequency tails of the local Green function without self-energy, its orbital-space form $\langle(g^{-1}-\Sigma)^{-1}\rangle$ with $g=\bar P(z-\varepsilon)^{-1}\bar P^\dagger$, interlacing of the eigenvalues of $\bar P\varepsilon\bar P^\dagger$ with the bands, and the failures of k-averaged normalisation, Gram–Schmidt, unequal rescaling and a window with too few bands. The output gives largest absolute errors in $P$ of $6.2\times10^{-2}$, $1.9\times10^{-3}$ and $6.3\times10^{-5}$ for one, two and three partial waves per parity. The local level moves from $-1.0987$ Ha to $-1.1214$ Ha and the occupation per site from $0.5000$ to $0.5167$ when the ligand band joins the window.

## Program and output

```python
# PAW projected local orbitals and their Loewdin orthonormalisation (Hartree units).
# Under test: for chi confined to one sphere, with psi = T psi~, c_i = <p_i|psi~>,
#   P_mn = <chi_m|psi_n> = sum_i <chi_m|phi_i> c_i + <chi_m|psi~ - sum_i phi~_i c_i>,
# the last term vanishing for complete partial waves; and Pbar = O^(-1/2) P, O = P P^+,
# built from the bands in an energy window, gives orthonormal Wannier-like orbitals.
# phi, phi~ (phit), p: all-electron and pseudo partial waves, projectors; rc: radius.
# Model: 1D crystal, two correlated Poeschl-Teller wells and one ligand well per cell.
import math
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm, qr
from scipy.optimize import minimize
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
a, tau, tauB, rc = 7.6, [0.0, 2.6], 5.1, 1.2
lamA, alA, lamB, alB = 1.6, 2.5, 1.0, 1.8
UA, UB = lamA*(lamA+1)*alA**2/2, lamB*(lamB+1)*alB**2/2
E_core, E_val = -alA**2*lamA**2/2, -alA**2*(lamA-1)**2/2
E_ref = [E_val, 0.0, -2.0]
Gbig, Gsmall, Nk = 50.0, 10.0, 12
xg, wg = np.polynomial.legendre.leggauss(140)
xg, wg = rc*xg, rc*wg
dag = lambda A: A.conj().T
VA = lambda x: -UA/np.cosh(alA*x)**2
dVA = lambda x: 2*UA*alA*np.tanh(alA*x)/np.cosh(alA*x)**2

def atomic_solution(E, par):
    y0 = [1.0, 0.0] if par == 0 else [0.0, 1.0]
    s = solve_ivp(lambda x, y: [y[1], 2*(VA(x)-E)*y[0]], [0, rc], y0, method='DOP853',
                  rtol=1e-12, atol=1e-13, dense_output=True)
    u, du = s.y[0, -1], s.y[1, -1]
    ders = [u, du, 2*(VA(rc)-E)*u, 2*dVA(rc)*u + 2*(VA(rc)-E)*du]
    return s.sol(np.abs(xg))[0]*np.sign(xg)**par, np.array(ders)

shape = (1-(xg/rc)**2)**2
def dataset(n):
    phi, phit = [], []
    for par in (0, 1):
        pw = [par+2*j for j in range(4)]
        A = np.array([[math.perm(q, d)*rc**(q-d) for q in pw] for d in range(4)])
        for E in E_ref[:n]:
            f, ders = atomic_solution(E, par)
            co = np.linalg.solve(A, ders)
            nrm = np.sqrt(wg @ f**2)
            phi.append(f/nrm)
            phit.append(sum(c*xg**q for c, q in zip(co, pw))/nrm)
    phi, phit = np.array(phi), np.array(phit)
    p = np.linalg.solve((shape*phit*wg) @ phit.T, shape*phit)
    return phi, phit, p

orb = lambda x: np.sinh(alA*x)/np.cosh(alA*x)**lamA
assert np.max(abs(atomic_solution(E_val, 1)[0] - orb(xg)/alA)) < 1e-8
nchi = np.sqrt(wg @ orb(xg)**2)
chi = orb(xg)/nchi
xl = np.linspace(-14, 14, 5601)
dxl = xl[1]-xl[0]
inside = nchi**2/(np.sum(orb(xl)**2)*dxl)
sets = {n: dataset(n) for n in (1, 2, 3)}
phi, phit, proj = sets[2]
chiphi = (chi*wg) @ phi.T
assert np.max(abs(chiphi[:2])) < 1e-12 and np.min(abs(chiphi[2:])) > 0.1

# error of the one-centre formula vanishes linearly at each reference energy
def atom_err(E):
    f = atomic_solution(E, 1)[0]
    return (chi*wg) @ f - chiphi @ np.linalg.solve((proj*wg) @ phi.T, (proj*wg) @ f)
ratios = [atom_err(E+0.01)/atom_err(E+0.005) for E in E_ref[:2]]
assert all(abs(r-2) < 0.06 for r in ratios)

def ft_sech2(q, al):
    qs = np.where(abs(q) < 1e-12, 1.0, q)
    return np.where(abs(q) < 1e-12, 2/al, np.pi*qs/(al**2*np.sinh(np.pi*qs/(2*al))))

ks = 2*np.pi*np.arange(-5, 7)/(Nk*a)
ik = 7                                   # k = pi/(3a)
sym_k = (5, 11)                          # k = 0 and k = pi/a, invariant under inversion
bands = [2, 3, 4, 5]                     # ligand, correlated pair, next band
err = {1: 0.0, 2: 0.0, 3: 0.0}
eP = eE = eBare = eId = remmax = eProj = deficit = 0.0
ovmin = 1.0
qs, eps, psi, P, PAE = [], [], [], [], []
for j, k in enumerate(ks):
    q = k + 2*np.pi*np.arange(-80, 81)/a
    q = q[abs(q) <= Gbig]
    dq = q[:, None]-q[None, :]
    H = np.diag(q**2/2) - (UA*ft_sech2(dq, alA)*sum(np.exp(-1j*dq*t) for t in tau)
                           + UB*ft_sech2(dq, alB)*np.exp(-1j*dq*tauB))/a
    e, C = eigh(H)
    assert abs(e[0]-E_core) < 0.01 and abs(e[1]-E_core) < 0.01
    PW = [np.exp(1j*np.outer(q, t+xg))/np.sqrt(a) for t in tau]
    Pall = np.array([(chi*wg) @ w.T @ C for w in PW])
    deficit = max(deficit, np.max(abs(Pall @ dag(Pall) - np.eye(2))))
    Cb = C[:, bands]
    for n, (f, ft, p) in sets.items():   # psi~ = T^-1 psi from exact states
        Pn = np.array([((chi*wg) @ f.T) @ np.linalg.solve((p*wg) @ f.T, (p*wg) @ w.T @ Cb)
                       for w in PW])
        err[n] = max(err[n], np.max(abs(Pn-Pall[:, bands])))
    sm = np.where(abs(q) <= Gsmall)[0]   # psi~ from T^+ H T in the small basis
    T = np.eye(len(q), dtype=complex)[:, sm]
    for w in PW:
        T = T + (w.conj() @ ((phi-phit)*wg).T) @ ((proj*wg) @ w[sm].T)
    et, Ct = eigh(dag(T) @ H @ T, dag(T) @ T)
    ov = dag(Cb) @ T @ Ct
    idx = np.argmax(abs(ov), axis=1)
    o = ov[np.arange(4), idx]
    ovmin = min(ovmin, np.min(abs(o)))
    Ct, et = Ct[:, idx]*(o.conj()/abs(o)), et[idx]
    eE = max(eE, np.max(abs(et-e[bands])))
    eBare = max(eBare, np.max(abs(np.linalg.eigvalsh(H[np.ix_(sm, sm)])[bands]-e[bands])))
    full, rows = T @ Ct, []
    g = shape*phit[2]
    g = g/np.sqrt(wg @ g**2)             # an orbital in the span of the projectors
    for w in PW:
        pst = w[sm].T @ Ct
        c = (proj*wg) @ pst
        rem = (chi*wg) @ (pst - phit.T @ c)
        rows.append(chiphi @ c)
        eId = max(eId, np.max(abs((chi*wg) @ w.T @ full - rows[-1] - rem)))
        remmax = max(remmax, np.max(abs(rem)))
        eProj = max(eProj, np.max(abs((g*wg) @ w.T @ full - ((g*wg) @ phi.T) @ c)))
    Pk = np.array(rows)
    eP = max(eP, np.max(abs(Pk-Pall[:, bands])))
    if j == ik:
        nsm, nbig = len(sm), len(q)
        Pfull = (orb(xl)/nchi*dxl) @ (np.exp(1j*np.outer(xl, q))/np.sqrt(a)) @ Cb
        tail = np.max(abs(Pfull-Pk[0]))
    ph = abs(Pk[0])/Pk[0]                # gauge: P_1n real and positive
    qs.append(q); eps.append(et); psi.append(full*ph)
    P.append(Pk*ph); PAE.append(Pall[:, bands]*ph)
eps = np.array(eps)
assert err[2] < 1e-2 and err[3] < 5e-3 and err[3] < err[1]/3
assert ovmin > 0.999 and eE < 2e-3 and eE < eBare and eP < 1e-2
assert eId < 1e-5 and eProj < 1e-5       # limited by Fourier cutoff of C3 functions
assert tail > 0.02 and tail > 3*eP
assert deficit < 5e-3                    # cut chi has a 1/G tail beyond Gbig

lo, hi = eps.min(0), eps.max(0)
e_a, e_b = round((hi[0]+lo[1])/2, 1), round((hi[2]+lo[3])/2, 1)
mu = (hi[1]+lo[2])/2
assert hi[0] < e_a < lo[1] and hi[2] < e_b < lo[3] and hi[1] < lo[2]
wins = {'small': (e_a, e_b), 'large': (-2.5, e_b), 'cut': (-2.5, round((lo[3]+hi[3])/2, 2))}
pick = lambda W: [np.where((e > W[0]) & (e < W[1]))[0] for e in eps]
def isqrt(O):
    s, U = np.linalg.eigh(O)
    return (U/np.sqrt(s)) @ dag(U)
low = lambda X: isqrt(X @ dag(X)) @ X

npc = 128
xs = np.arange(Nk*npc)*a/npc
grid = [np.exp(1j*np.outer(xs, qs[j])) @ psi[j]/np.sqrt(a) for j in range(Nk)]
def real_overlaps(sel, X):
    w = sum(grid[j][:, sel[j]] @ dag(X[j]) for j in range(Nk))/Nk
    return [dag(w) @ np.roll(w, R*npc, axis=0)*a/npc for R in (0, 1, 2)]

Sig = np.array([[0.3-0.2j, 0.05], [0.05, 0.1-0.3j]])
z, zb, I2, inv = mu+0.5j, 1e5j, np.eye(2), np.linalg.inv
res, margin_large = {}, []
for name, W in wins.items():
    sel = pick(W)
    Pw = [P[j][:, sel[j]] for j in range(Nk)]
    ew = [eps[j][sel[j]] for j in range(Nk)]
    Pb = [low(X) for X in Pw]
    for X, Y, e in zip(Pw, Pb, ew):
        U, s, Vh = np.linalg.svd(X, full_matrices=False)
        assert np.max(abs(U @ Vh - Y)) < 1e-10 and s.max() < 1
        h = np.linalg.eigvalsh((Y*e) @ dag(Y))
        if name == 'small':
            assert np.max(abs(h-e)) < 1e-10
        else:                            # interlacing e_i <= h_i <= e_(i+N-M)
            margin = min(h[0]-e[0], e[-2]-h[0], h[1]-e[1], e[-1]-h[1])
            assert margin > -1e-10       # round-off, equality is allowed
            if name == 'large':
                margin_large.append(margin)
    S = real_overlaps(sel, Pb)
    assert np.max(abs(S[0]-I2)) < 1e-9 and max(np.max(abs(s)) for s in S[1:]) < 1e-9
    Hk = [(Y*e) @ dag(Y) for Y, e in zip(Pb, ew)]
    H0 = sum(Hk)/Nk
    H1 = sum(np.exp(-1j*k*a)*h for k, h in zip(ks, Hk))/Nk
    occ = sum((Y*(e < mu)) @ dag(Y) for Y, e in zip(Pb, ew))/Nk
    Obar = sum(X @ dag(X) for X in Pw)/Nk
    assert abs(H0[0, 0]-H0[1, 1]) < 1e-7 and abs(H0[0, 1].imag) < 1e-7
    Gt = lambda Z: sum(Y @ inv(np.diag(zb-e)) @ dag(Y) for Y, e in zip(Z, ew))/Nk
    assert np.max(abs((zb*Gt(Pb)-I2)*zb - H0)) < 1e-3
    assert np.max(abs(zb*Gt(Pw)-Obar)) < 1e-4 and np.max(abs(Obar-I2)) > 0.01
    Gband = sum(Y @ inv(np.diag(z-e)-dag(Y) @ Sig @ Y) @ dag(Y) for Y, e in zip(Pb, ew))/Nk
    Gwood = sum(inv(inv((Y/(z-e)) @ dag(Y))-Sig) for Y, e in zip(Pb, ew))/Nk
    dG = np.max(abs(Gband - sum(inv(z*I2-h-Sig) for h in Hk)/Nk))
    assert np.max(abs(Gband-Gwood)) < 1e-10
    assert (dG < 1e-10) if name == 'small' else (dG > 1e-3)
    dAE = max(np.max(abs(low(PAE[j][:, sel[j]])-Pb[j])) for j in range(Nk))
    assert dAE < 1e-2
    res[name] = (sel, Pw, ew, Pb, H0, H1, occ, Obar, dG, dAE)
counts = {n: sorted({len(s) for s in r[0]}) for n, r in res.items()}
assert counts == {'small': [2], 'large': [3], 'cut': [3, 4]}
assert abs(np.trace(res['small'][6])-1) < 1e-10 and np.trace(res['large'][6]).real > 1.01
# parity forces equality at the inversion-invariant k points, and only there
m_sym = max(abs(margin_large[j]) for j in sym_k)
m_gen = min(m for j, m in enumerate(margin_large) if j not in sym_k)
assert m_sym < 1e-8 and m_gen > 1e-6

sel, Pw, ew, Pb = res['small'][:4]
Xs = [isqrt(res['small'][7]) @ X for X in Pw]        # k-summed normalisation
S = real_overlaps(sel, Xs)
pred = sum(np.exp(-1j*k*a)*X @ dag(X) for k, X in zip(ks, Xs))/Nk
inter = np.max(abs(S[1]))
assert np.max(abs(S[0]-I2)) < 1e-9 and np.max(abs(S[1]-pred)) < 1e-9 and inter > 1e-3
Hgs = sum((dag(qr(dag(X))[0])*e) @ qr(dag(X))[0] for X, e in zip(Pw, ew))/Nk
gs = abs(Hgs[0, 0]-Hgs[1, 1])
assert gs > 5e-4
resc = max(np.max(abs(low(np.diag([1.0, 2.0]) @ X)-Y)) for X, Y in zip(Pw, Pb))
assert resc > 1e-3
bad = pick((e_a, (lo[2]+hi[2])/2))
smin = [np.linalg.eigvalsh(P[j][:, s] @ dag(P[j][:, s]))[0] for j, s in enumerate(bad)]
assert all((x < 1e-12) == (len(s) < 2) for x, s in zip(smin, bad))
nbad = sum(len(s) < 2 for s in bad)
assert 0 < nbad < Nk

X, Y = res['large'][1][ik], res['large'][3][ik]
def herm(t, n):
    A = t.reshape(n, n)
    return (A+A.T)/2 + 1j*(A-A.T)/2
Ub, Uo = expm(1j*herm(rng.normal(size=9), 3)), expm(1j*herm(rng.normal(size=4), 2))
assert np.max(abs(low(Uo @ X @ Ub) - Uo @ Y @ Ub)) < 1e-10
assert np.max(abs(low(0.5*X)-Y)) < 1e-10
Q, R = qr(dag(X))
Q[:, :2] *= np.diag(R)/abs(np.diag(R))
trial = lambda t: dag((Q @ expm(1j*herm(t, 3)))[:, :2])
opt = minimize(lambda t: np.sum(abs(X-trial(t))**2), np.zeros(9), method='BFGS',
               options={'gtol': 1e-9})
sv = np.linalg.svd(X, compute_uv=False)
dmin, dgs = np.sum((1-sv)**2), np.sum(abs(X-trial(np.zeros(9)))**2)
assert abs(opt.fun-dmin) < 1e-9 and np.max(abs(trial(opt.x)-Y)) < 1e-4 and dgs > dmin

cf = lambda v: ' '.join(f'{c.real:+.4f}{c.imag:+.4f}i' for c in np.atleast_1d(v))
rf = lambda v, d=4: ' '.join(f'{x:.{d}f}' for x in v)
print(f'a={a} bohr, A at {tau} bohr, B at {tauB} bohr, rc={rc} bohr, Nk={Nk}')
print(f'A: lambda={lamA}, alpha={alA}/bohr, depth={UA:.3f} Ha; B: {lamB}, {alB}/bohr, {UB:.3f} Ha')
print(f'atomic levels A: {E_core:.4f}, {E_val:.4f} Ha; B: {-alB**2*lamB**2/2:.4f} Ha')
print(f'reference energies: {rf(E_ref, 3)} Ha; orbital weight inside rc = {inside:.4f}')
print(f'cutoffs {Gbig:.0f} and {Gsmall:.0f} /bohr: {nbig} and {nsm} plane waves at k=pi/3a')
print(f'<chi|phi_i> (even, even, odd, odd): {rf(abs(chiphi))}')
print(f'atom: error at Eref+0.01 Ha: {atom_err(E_ref[0]+0.01):.3e}, {atom_err(0.01):.3e}')
print(f'atom: error ratio for offsets 0.01/0.005 Ha: {rf(ratios, 3)}')
print(f'max|P-P_AE|, 1,2,3 waves per parity: {err[1]:.2e} {err[2]:.2e} {err[3]:.2e}')
print(f'small basis: max|P-P_AE|={eP:.2e}, max remainder={remmax:.2e}, min overlap={ovmin:.6f}')
print(f'band error: T basis {eE:.2e} Ha, bare plane waves {eBare:.2e} Ha')
print(f'identity with remainder: {eId:.1e}; chi in projector span: {eProj:.1e}')
print(f'uncut orbital minus formula: {tail:.4f}; all bands max|O-1|={deficit:.2e}')
print(f'band minima (Ha): {rf(lo)}')
print(f'band maxima (Ha): {rf(hi)}')
print(f'mu={mu:.4f} Ha; k=pi/3a={ks[ik]:.4f}/bohr; bands there (Ha): {rf(eps[ik])}')
for name in ('small', 'large'):
    Xn, Yn = res[name][1][ik], res[name][3][ik]
    O = Xn @ dag(Xn)
    Oi = isqrt(O)
    print(f'[{name}, k=pi/3a] P row1: {cf(Xn[0])}')
    print(f'  P row2: {cf(Xn[1])}')
    print(f'  O11={O[0,0].real:.4f} O22={O[1,1].real:.4f} O12={cf(O[0,1])} eig: {rf(np.linalg.eigvalsh(O))}')
    print(f'  O^-1/2: 11={Oi[0,0].real:.4f} 22={Oi[1,1].real:.4f} 12={cf(Oi[0,1])}')
    print(f'  Pbar row1: {cf(Yn[0])}')
    print(f'  Pbar row2: {cf(Yn[1])}')
    print(f'  eig H(k) (Ha): {rf(np.linalg.eigvalsh((Yn*res[name][2][ik]) @ dag(Yn)))}')
for name, r in res.items():
    H0, H1, occ, Obar, dG, dAE = r[4:]
    print(f'[{name}] window {wins[name][0]:.2f}..{wins[name][1]:.2f} Ha, N(k) in {counts[name]}')
    print(f'  Obar11={Obar[0,0].real:.4f} Obar12={Obar[0,1].real:.4f} max|Pbar-Pbar_AE|={dAE:.1e}')
    print(f'  level={H0[0,0].real:.4f} Ha = {H0[0,0].real*EV:.3f} eV; occupation/site={occ[0,0].real:.4f}')
    print(f'  H12(R=0)={H0[0,1].real:.4f} Ha = {H0[0,1].real*EV:.3f} eV; '
          f'H21(R=a)={H1[1,0].real:.4f} Ha = {H1[1,0].real*EV:.3f} eV')
    print(f'  max|G_loc - <(z-H(k)-Sigma)^-1>| = {dG:.1e} 1/Ha')
print(f'test z=mu+{z.imag}i Ha; Sigma 11,12,22 (Ha): {cf([Sig[0,0], Sig[0,1], Sig[1,1]])}')
print(f'large, interlacing margin: {m_sym:.1e} Ha at k=0, pi/a; at least {m_gen:.2e} Ha elsewhere')
print(f'small, k-summed norm: max overlap to next cell = {inter:.4f}')
print(f'small, Gram-Schmidt levels {Hgs[0,0].real:.4f}, {Hgs[1,1].real:.4f} Ha, split {gs:.4f} Ha')
print(f'small, chi_2 scaled by 2: max change of Pbar = {resc:.4f}')
print(f'window top inside upper correlated band: O singular at {nbad} of {Nk} k points')
print(f'large, k=pi/3a: sigma {rf(sv)}; dist^2 Loewdin {dmin:.6f}, search {opt.fun:.6f}, GS {dgs:.6f}')
print('every check passed')
```

Output:

```
a=7.6 bohr, A at [0.0, 2.6] bohr, B at 5.1 bohr, rc=1.2 bohr, Nk=12
A: lambda=1.6, alpha=2.5/bohr, depth=13.000 Ha; B: 1.0, 1.8/bohr, 3.240 Ha
atomic levels A: -8.0000, -1.1250 Ha; B: -1.6200 Ha
reference energies: -1.125 0.000 -2.000 Ha; orbital weight inside rc = 0.9174
cutoffs 50 and 10 /bohr: 121 and 24 plane waves at k=pi/3a
<chi|phi_i> (even, even, odd, odd): 0.0000 0.0000 1.0000 0.8791
atom: error at Eref+0.01 Ha: -1.811e-05, 1.639e-05
atom: error ratio for offsets 0.01/0.005 Ha: 1.990 2.008
max|P-P_AE|, 1,2,3 waves per parity: 6.16e-02 1.90e-03 6.29e-05
small basis: max|P-P_AE|=1.90e-03, max remainder=1.90e-03, min overlap=1.000000
band error: T basis 3.23e-05 Ha, bare plane waves 4.85e-03 Ha
identity with remainder: 8.7e-09; chi in projector span: 3.4e-11
uncut orbital minus formula: 0.1244; all bands max|O-1|=1.72e-03
band minima (Ha): -1.6627 -1.2745 -1.0079 0.3455
band maxima (Ha): -1.6523 -1.2003 -0.9118 0.6164
mu=-1.1041 Ha; k=pi/3a=0.1378/bohr; bands there (Ha): -1.6602 -1.2235 -0.9795 0.5129
[small, k=pi/3a] P row1: +0.6561-0.0000i +0.6692-0.0000i
  P row2: -0.6213+0.2106i +0.6453-0.1773i
  O11=0.8783 O22=0.8783 O12=+0.0242-0.0196i eig: 0.8472 0.9094
  O^-1/2: 11=1.0676 22=1.0676 12=-0.0147+0.0119i
  Pbar row1: +0.7070-0.0105i +0.7070+0.0103i
  Pbar row2: -0.6730+0.2171i +0.6790-0.1972i
  eig H(k) (Ha): -1.2235 -0.9795
[large, k=pi/3a] P row1: +0.2113+0.0000i +0.6561-0.0000i +0.6692-0.0000i
  P row2: -0.1534-0.1453i -0.6213+0.2106i +0.6453-0.1773i
  O11=0.9229 O22=0.9229 O12=-0.0082+0.0111i eig: 0.9091 0.9368
  O^-1/2: 11=1.0410 22=1.0410 12=+0.0047-0.0063i
  Pbar row1: +0.2183+0.0003i +0.6814+0.0049i +0.6985-0.0049i
  Pbar row2: -0.1587-0.1500i -0.6438+0.2234i +0.6749-0.1803i
  eig H(k) (Ha): -1.2565 -0.9939
[small] window -1.50..-0.30 Ha, N(k) in [2]
  Obar11=0.8885 Obar12=0.0127 max|Pbar-Pbar_AE|=3.8e-05
  level=-1.0987 Ha = -29.897 eV; occupation/site=0.5000
  H12(R=0)=0.1382 Ha = 3.761 eV; H21(R=a)=-0.0422 Ha = -1.148 eV
  max|G_loc - <(z-H(k)-Sigma)^-1>| = 5.6e-16 1/Ha
[large] window -2.50..-0.30 Ha, N(k) in [3]
  Obar11=0.9271 Obar12=-0.0001 max|Pbar-Pbar_AE|=9.2e-04
  level=-1.1214 Ha = -30.516 eV; occupation/site=0.5167
  H12(R=0)=0.1405 Ha = 3.823 eV; H21(R=a)=-0.0191 Ha = -0.521 eV
  max|G_loc - <(z-H(k)-Sigma)^-1>| = 2.5e-02 1/Ha
[cut] window -2.50..0.48 Ha, N(k) in [3, 4]
  Obar11=0.9319 Obar12=0.0026 max|Pbar-Pbar_AE|=9.2e-04
  level=-1.1141 Ha = -30.316 eV; occupation/site=0.5152
  H12(R=0)=0.1442 Ha = 3.925 eV; H21(R=a)=-0.0152 Ha = -0.413 eV
  max|G_loc - <(z-H(k)-Sigma)^-1>| = 2.1e-02 1/Ha
test z=mu+0.5i Ha; Sigma 11,12,22 (Ha): +0.3000-0.2000i +0.0500+0.0000i +0.1000-0.3000i
large, interlacing margin: 4.4e-16 Ha at k=0, pi/a; at least 2.45e-03 Ha elsewhere
small, k-summed norm: max overlap to next cell = 0.0259
small, Gram-Schmidt levels -1.0978, -1.0996 Ha, split 0.0018 Ha
small, chi_2 scaled by 2: max change of Pbar = 0.0047
window top inside upper correlated band: O singular at 7 of 12 k points
large, k=pi/3a: sigma 0.9679 0.9534; dist^2 Loewdin 0.003200, search 0.003200, GS 0.003308
every check passed
```
